# Mass balance of zinc oxide conversion by trimethylaluminium

## Problem

Zinc oxide can be etched thermally by alternating exposures to hydrogen fluoride and trimethylaluminium, Al(CH₃)₃. This sheet concerns a trimethylaluminium exposure of a ZnO film that has not yet met any fluorine. The vapour converts ZnO to alumina, Al₂O₃, and the zinc leaves as volatile dimethylzinc, Zn(CH₃)₂. That this reaction runs is taken as given: a mass balance says what a reaction does to the weight of the solid, not whether the reaction happens.

**(a)** Show that complete conversion makes the solid lose 47.4 g per mole of zinc removed.

**(b)** One exposure converts the top 0.5 nm of a flat ZnO film. Find the mass lost per area and the thickness of the alumina formed. Could the supply of vapour limit the conversion?

**(c)** The film sits on a quartz crystal microbalance, which weighs everything attached to it. After the exposure 5 methyl groups per nm² remain bound to aluminium, and 3 surface hydroxyls per nm² have lost their hydrogen as methane. What loss per mole of zinc does the balance report?

**Data.** Atomic weights in g/mol: H 1.008, C 12.011, O 15.999, Al 26.982, Zn 65.380. The other values are rough typical ones: density 5.6 g/cm³ for the ZnO film and 3.0 g/cm³ for the alumina, temperature 530 K, trimethylaluminium pressure 0.04 Torr, exposure time 1 s. The converted depth is an assumed input.

**Conventions.** \(M(X)\) is the molar mass of \(X\), and Me stands for the methyl group CH₃. A loss of mass by the solid is counted as positive, so a gain is a negative loss.

## Hints

1. For (a), ask where each element ends up. Oxygen stays in the solid. Methyl arrives on aluminium and leaves on zinc. How many aluminium atoms must arrive to supply the methyls for one zinc atom?
2. Aluminium is trivalent and zinc divalent. Replacing each zinc atom by one aluminium atom would leave the oxide with the wrong charge.
3. For (b), first find the moles of zinc per area. Everything else follows from that number. For the supply, compare the molecules that strike the surface with the molecules needed.
4. For (c), do not add corrections to the answer of (a) by guesswork. Write a new methyl balance that includes the methyls that stay and those that leave as methane. It fixes the aluminium uptake, which is no longer two thirds of the zinc removed.

## Solution

### (a) The ideal loss

Write the reaction with unknown positive coefficients:

\[
p\,\mathrm{ZnO}+q\,\mathrm{AlMe_3}\rightarrow r\,\mathrm{Al_2O_3}+s\,\mathrm{ZnMe_2}.
\]

Each element, and the methyl group as a unit, must be conserved:

\[
\text{Zn: } p=s,\qquad \text{O: } p=3r,\qquad \text{Al: } q=2r,\qquad \text{Me: } 3q=2s.
\]

The first three conditions give \(p=s=3r\) and \(q=2r\). The fourth then reads \(6r=6r\), so it is satisfied and adds nothing new. The coefficients are therefore fixed up to the common factor \(r\). With \(r=1\),

\[
3\,\mathrm{ZnO}+2\,\mathrm{AlMe_3}\rightarrow \mathrm{Al_2O_3}+3\,\mathrm{ZnMe_2}.
\]

The ionic picture gives the same ratio. Three Zn²⁺ ions carry charge +6, and so do the two Al³⁺ ions that replace them, while the three O²⁻ ions remain in the solid.

Now weigh the solid before and after. Three moles of ZnO disappear, one mole of Al₂O₃ appears, and three moles of zinc are removed. Per mole of zinc the loss is

\[
\Delta=\frac{3M(\mathrm{ZnO})-M(\mathrm{Al_2O_3})}{3}
=M(\mathrm{ZnO})-\tfrac13 M(\mathrm{Al_2O_3}).
\]

Splitting the molar masses into atomic weights shows what matters:

\[
\Delta=M(\mathrm{Zn})+M(\mathrm{O})-\tfrac13\left[2M(\mathrm{Al})+3M(\mathrm{O})\right]
=M(\mathrm{Zn})-\tfrac23M(\mathrm{Al}).
\]

Oxygen has cancelled because none of it leaves. The numbers are

\[
\Delta=81.379-\frac{101.961}{3}=81.379-33.987=47.392\ \text{g/mol},
\]

which is 47.4 g per mole of zinc removed, as was to be shown. For a single zinc atom this is \(7.87\times10^{-23}\) g.

The gas offers a second way to the same number. What the solid loses is what the vapour carries away minus what it brings. Three dimethylzinc molecules leave for every two trimethylaluminium molecules consumed, so

\[
\Delta=M(\mathrm{ZnMe_2})-\tfrac23M(\mathrm{AlMe_3})
=95.450-\tfrac23(72.087)=47.392\ \text{g/mol}.
\]

Here the methyl groups cancel, two against \(\tfrac23\times3=2\). The agreement would be lost if a coefficient were wrong. A one-for-one exchange of zinc for aluminium, for example, would give \(65.38-26.98=38.40\) g/mol, but it violates the charge balance.

The third digit of the result is secure. An uncertainty of 0.02 g/mol in the atomic weight of zinc moves \(\Delta\) between 47.37 and 47.41 g/mol, and both ends round to 47.4.

The balance also shows how much of the mass of the converted oxide has gone before any fluorine arrives. Of the 81.379 g of ZnO per mole, a net 47.392 g, or 58.2 %, is gone after the conversion. The remaining 33.987 g is alumina, which later steps have to remove. It is not simply leftover ZnO: 15.999 g of it is the original oxygen, and the other 17.988 g is aluminium brought by the vapour. When the alumina too has been removed, the total loss is \(47.392+33.987=81.379\) g, the full mass of the ZnO, as it must be.

The derivation makes three assumptions: alumina is the new solid, all the dimethylzinc escapes, and nothing else is gained or lost. Part (c) and the second variation relax the last two, and the first variation changes the solid product.

### (b) Converting the top 0.5 nm

A layer of thickness \(d\) and density \(\rho\) has mass \(\rho d\) per area. Since 0.5 nm is \(0.5\times10^{-7}\) cm,

\[
\rho d=5.6\times0.5\times10^{-7}\ \text{g/cm}^2=280\ \text{ng/cm}^2 .
\]

Each mole of ZnO contains one mole of zinc, so the zinc removed per area is

\[
n=\frac{\rho d}{M(\mathrm{ZnO})}=\frac{280}{81.379}=3.441\ \text{nmol/cm}^2 .
\]

The crystal structure gives an independent estimate. The hexagonal cell of ZnO has edges of roughly \(a=0.325\) nm and \(c_0=0.521\) nm, volume \(\tfrac{\sqrt3}{2}a^2c_0\), and two zinc atoms. A 0.5 nm slab of this crystal holds 3.484 nmol/cm² of zinc, about 1 % more than the film value. The assumed film density is thus slightly below that of the crystal.

The mass loss and the mass of alumina formed are

\[
n\Delta=3.441\times47.392=163.1\ \text{ng/cm}^2,
\qquad
\tfrac13nM(\mathrm{Al_2O_3})=3.441\times33.987=116.9\ \text{ng/cm}^2 .
\]

They add up to the 280 ng/cm² of ZnO that was converted. Dividing the alumina mass by its density gives the new thickness:

\[
d_{\mathrm{Al_2O_3}}=\frac{116.9\times10^{-9}}{3.0}\ \text{cm}=0.39\ \text{nm}.
\]

The layer keeps 78 % of its thickness but 42 % of its mass. Thickness and mass therefore tell different stories about the same exposure: the surface recedes by about 0.11 nm, although all the zinc in the top 0.5 nm has gone. The recession is a small difference of two thicknesses, so it is sensitive to the assumed alumina density: a density 10 % lower or higher would make it about 0.07 or 0.15 nm. The loss per mole, \(\Delta\), depends on neither density.

**Is there enough vapour?** In a gas of number density \(N\), the molecules moving towards the surface have a velocity component \(v>0\) along the normal. With the Maxwell distribution, the number striking unit area per unit time is

\[
J=N\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv
=N\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}
=N\sqrt{\frac{k_BT}{2\pi m}} .
\]

The ideal-gas law \(N=P/k_BT\) turns this into

\[
J=\frac{P}{\sqrt{2\pi mk_BT}} .
\]

Here \(m\) is the mass of one trimethylaluminium molecule, \(M(\mathrm{AlMe_3})/N_A\), where \(N_A\) is Avogadro's number. At 0.04 Torr and 530 K, an exposure of 1 s brings \(7.19\times10^{18}\) molecules to each cm². The conversion needs two molecules for every three zinc atoms:

\[
\tfrac23nN_A=\tfrac23\,(3.441\times10^{-9})(6.022\times10^{23})=1.38\times10^{15}\ \text{per cm}^2 .
\]

About 5200 times more molecules arrive than are needed. Supply does not limit this conversion, provided the stated pressure really holds at the surface and an average of at least one arriving molecule in 5200 reacts. The estimate treats the vapour as single molecules. If it were all Al₂Me₆ dimers at the same total pressure, the doubled mass would reduce the arrival rate by \(\sqrt2\), but each arrival would bring two aluminium atoms. The aluminium supply would then be larger by \(\sqrt2\), and the conclusion would stand. In a deep, narrow trench the pressure at the bottom can be lower, and the estimate has to be made again there.

### (c) What the microbalance reports

Use numbers per area. Let \(z\) zinc atoms be converted and leave, let \(c\) methyls remain on aluminium, let \(h\) surface protons leave as methane, and let \(a\) aluminium atoms be taken up. The surface is assumed free of methyl before the exposure, and all oxygen stays.

Each aluminium atom brings three methyls. Two leave with each zinc atom, one leaves with each proton, and \(c\) remain:

\[
3a=2z+h+c
\qquad\Longrightarrow\qquad
a=\frac{2z+h+c}{3}.
\]

The solid loses \(z\) zinc atoms and \(h\) hydrogen atoms, and it gains \(a\) aluminium atoms and \(c\) methyls. With molar masses as weights,

\[
L=zM(\mathrm{Zn})+hM(\mathrm{H})-aM(\mathrm{Al})-cM(\mathrm{Me}).
\]

Insert \(a\) and collect the terms in \(z\), \(c\) and \(h\):

\[
L=z\left[M(\mathrm{Zn})-\tfrac23M(\mathrm{Al})\right]
-c\left[\tfrac13M(\mathrm{Al})+M(\mathrm{Me})\right]
-h\left[\tfrac13M(\mathrm{Al})-M(\mathrm{H})\right].
\]

The first bracket is \(\Delta\). The second is one third of the mass of a trimethylaluminium molecule, because that molecule is one aluminium atom with three methyls. Hence

\[
L=z\Delta-\tfrac13cM(\mathrm{AlMe_3})-h\left[\tfrac13M(\mathrm{Al})-M(\mathrm{H})\right].
\]

Two limits confirm the signs of the methyl and proton terms. If no zinc is converted and no methane leaves, then \(c=3a\) and \(L=-aM(\mathrm{AlMe_3})\): the solid gains the adsorbed molecules whole. If \(z=c=0\), then \(h=3a\), and each aluminium atom replaces three protons, again a gain.

A retained methyl costs 24.03 g/mol, more than its own 15.04 g/mol. The reason is that a methyl which stays has not carried zinc away, so extra aluminium had to arrive to supply the methyls that did. A proton lost as methane costs 7.99 g/mol.

A density of 5 per nm² is \(5\times10^{14}\) per cm², or 0.830 nmol/cm². The two corrections are

\[
0.830\times24.03=20.0\ \text{ng/cm}^2,
\qquad
0.498\times7.99=4.0\ \text{ng/cm}^2 .
\]

The balance therefore sees \(163.1-20.0-4.0=139.1\) ng/cm², and the apparent loss per mole of zinc is

\[
\frac{139.1}{3.441}=40.4\ \text{g/mol}.
\]

This is 15 % below the ideal value, although the conversion reaction itself is unchanged. The size of the shift is a matter of counting. The converted layer contains about 20.7 zinc atoms per nm², so 5 retained methyls per nm² are one for every four zinc atoms.

Per unit area, the corrections depend only on the surface densities, whereas the main term is proportional to the converted depth. With the surface densities held fixed, doubling the depth to 1.0 nm halves the shift from 7.0 to 3.5 g/mol and brings the apparent value to 43.9 g/mol. For a thick converted layer it approaches 47.4 g/mol. In the opposite limit the sign can change: \(L\) vanishes when

\[
z=\frac{5\times24.03+3\times7.99}{47.39}=3.0\ \text{per nm}^2 .
\]

With the same surface densities, a film that loses fewer zinc atoms than this becomes heavier during the exposure, even though zinc is leaving it.

**Comparison with a real film.** The temperature and pressure are meant to lie in the regime of thermal etching reactors, and the surface densities are of the order of a few groups per nm². The depth of 0.5 nm is a round choice, and a real exposure may convert more or less. Retained methyl lowers the reading by 20.0 of 163.1 ng/cm², or 12 %. Real films are also rough. Suppose roughness makes the true area 10 % larger than the flat area, while the depth below the local surface and the number of surface groups per true area are held fixed. The ideal loss per flat area then grows by 16.3 ng/cm². The zinc removed grows in the same proportion, so the loss per mole does not change if the zinc is really counted. If the zinc is instead inferred from the flat area, the apparent 40.4 g/mol rises by 10 % to 44.5 g/mol. Roughness and retained methyl then partly compensate. With a true area about 17 % larger than the flat area, the same estimate would give \(1.17\times40.4\approx47\) g/mol, so a reading near the ideal value would not by itself prove ideal conversion. Finally, in a cyclic process the later trimethylaluminium exposures meet a surface that already contains fluorine. Their mass change needs a balance that includes fluorine and cannot be read from \(\Delta\) alone.

## Variation 1: the alumina binds more zinc oxide

*Suppose the solid product is the spinel ZnAl₂O₄ instead of Al₂O₃. What is the loss per mole of zinc removed?*

Add one ZnO to each side of the original reaction and let it combine with the alumina:

\[
4\,\mathrm{ZnO}+2\,\mathrm{AlMe_3}\rightarrow\mathrm{ZnAl_2O_4}+3\,\mathrm{ZnMe_2}.
\]

Four moles of ZnO are consumed, but three moles of zinc leave. The spinel has the mass of one ZnO plus one Al₂O₃, \(81.379+101.961=183.340\) g/mol, so

\[
\frac{4(81.379)-183.340}{3}=47.392\ \text{g/mol}.
\]

The loss per mole of zinc removed is unchanged, because the union of ZnO with Al₂O₃ exchanges nothing with the gas. A microbalance therefore cannot tell the two products apart by this ratio. The wording of the question matters, though. Per mole of ZnO *consumed*, the loss is three quarters as large, 35.5 g/mol, since one zinc atom in four stays in the solid.

## Variation 2: some dimethylzinc is trapped

*In the film of part (b), 1 % of the dimethylzinc formed stays in the solid as intact molecules. Neglect the surface groups of part (c). How does the loss change?*

Let \(t\) of the \(z\) dimethylzinc molecules be trapped. The aluminium uptake is still \(\tfrac23z\), because the trapped molecules also had to receive their methyls. The solid simply keeps \(t\) molecules that it would otherwise have lost:

\[
L=z\Delta-tM(\mathrm{ZnMe_2}).
\]

For \(t=0.01z\) the film retains \(0.01\times3.441\times95.450=3.3\) ng/cm², and the loss falls from 163.1 to 159.8 ng/cm². That is a change of 2 % from a trapped fraction of 1 %, because a dimethylzinc molecule weighs about twice the net loss that its departure completes.

Zinc *converted* and zinc *removed* now differ, and the quoted ratio depends on which is meant:

\[
\frac{L}{z}=47.39-0.95=46.4\ \text{g/mol},
\qquad
\frac{L}{z-t}=\frac{46.44}{0.99}=46.9\ \text{g/mol}.
\]

The loss would vanish at \(t/z=47.39/95.45\), so a solid that trapped about half of its dimethylzinc would show no change of mass at all. If everything were trapped, the solid would gain \(95.45-47.39=48.06\) g per mole of zinc converted. This is two thirds of the molar mass of trimethylaluminium, as it should be when vapour enters and nothing leaves.

The numerical output below lists the data given in the problem and the main results.

## Calculated quantities

```
Whole coefficients ZnO, TMA, Al2O3, DMZ: 3 2 1 3
Atomic weight H: 1.008 g/mol
Atomic weight C: 12.011 g/mol
Atomic weight O: 15.999 g/mol
Atomic weight Al: 26.982 g/mol
Atomic weight Zn: 65.380 g/mol
Molar mass ZnO: 81.379 g/mol
Molar mass Al2O3: 101.961 g/mol
Molar mass TMA: 72.087 g/mol
Molar mass DMZ: 95.450 g/mol
Alumina left per mole Zn: 33.987 g/mol
Loss, solid ledger: 47.392 g/mol Zn
Loss, gas ledger: 47.392 g/mol Zn
Loss with spinel product: 47.392 g/mol Zn
Assumed Zn weight uncertainty: 0.02 g/mol
Wrong one-for-one replacement: 38.40 g/mol Zn
Ideal loss per Zn atom: 7.870e-23 g
Share of ZnO mass lost: 58.2 %
Cost per kept methyl: 24.03 g/mol
Cost per proton lost as methane: 7.99 g/mol
Converted ZnO depth: 0.50 nm
ZnO film density, rough: 5.6 g/cm3
Alumina density, rough: 3.0 g/cm3
ZnO mass converted: 280.0 ng/cm2
Zinc removed: 3.441 nmol/cm2
Zinc count from crystal cell: 3.484 nmol/cm2
Ideal film mass loss: 163.1 ng/cm2
Alumina mass formed: 116.9 ng/cm2
Alumina thickness: 0.39 nm
Kept methyls, rough: 5.0 per nm2
Initial hydroxyls reacted, rough: 3.0 per nm2
Kept-methyl correction: 20.0 ng/cm2
Hydroxyl correction: 4.0 ng/cm2
Film loss with both corrections: 139.1 ng/cm2
Apparent molar loss: 40.4 g/mol Zn
Trapped DMZ assumed: 1.0 %
Trapped-DMZ correction: 3.3 ng/cm2
Extra area from roughness: 10.0 %
Extra loss from roughness: 16.3 ng/cm2
Temperature, rough: 530 K
TMA pressure, rough: 0.04 Torr
Exposure time: 1.0 s
TMA molecules arriving: 7.19e+18 per cm2
TMA molecules needed: 1.38e+15 per cm2
Arriving over needed: 5204 (ratio)
```
